# Optical depth and column density from the hydrogen 21 cm line

## 1. A transparent cloud with nothing behind it

Take a cloud of atomic hydrogen so thin that each 21 cm photon emitted towards the observer escapes, and suppose there is no background radiation. The line then counts atoms.

The ground state has an upper hyperfine level, \(F=1\), with three states, and a lower level, \(F=0\), with one. When the level spacing is far smaller than the thermal energy, the four states are equally filled and three quarters of the atoms are in the upper level. Let \(N\) be the number of atoms per unit area along the line of sight, \(A\) the spontaneous emission rate of an upper atom and \(\nu\) the line frequency. Each decay releases \(h\nu\), spread over \(4\pi\) steradians on average, so the specific intensity \(I_\nu\) obeys

\[
\int I_\nu\,d\nu=\frac{h\nu A}{4\pi}\,\frac{3N}{4}.
\]

Brightness temperature is defined here by \(T=c^2I_\nu/(2k\nu^2)\). A Doppler shift relates frequency and velocity intervals by \(d\nu=(\nu/c)\,dv\), taken as magnitudes. Therefore

\[
\int T\,dv=\frac{c}{\nu}\,\frac{c^2}{2k\nu^2}\,\frac{3h\nu AN}{16\pi}
=\frac{3hc^3A}{32\pi k\nu^2}\,N ,
\]

or

\[
N=C\int T\,dv,\qquad C=\frac{32\pi k\nu^2}{3hc^3A}. \tag{1}
\]

The gas temperature has dropped out. What remains is to find \(\nu\) and \(A\), and to replace (1) when the cloud absorbs its own line or lies in front of a background.

## 2. The frequency and \(T_*\)

Let \(\mathbf S\) and \(\mathbf I\) be the electron and proton spins in units of \(\hbar\). Their magnetic moments are

\[
\boldsymbol\mu_e=-g_e\mu_B\mathbf S,\qquad \boldsymbol\mu_p=+g_p\mu_N\mathbf I,
\]

with both \(g\) factors positive. The 1s electron has no orbital current. Its spin magnetisation \(\rho(r)\boldsymbol\mu_e\), where \(\rho\) is the probability density, carries the current \(\mathbf J=\nabla\rho\times\boldsymbol\mu_e=\rho'(r)\,\hat{\mathbf r}\times\boldsymbol\mu_e\). The Biot–Savart law gives the field at the proton:

\[
\mathbf B(0)=\frac{\mu_0}{4\pi}\int\frac{\mathbf J\times(-\hat{\mathbf r})}{r^2}\,d^3r
=-\frac{\mu_0}{4\pi}\int\frac{\rho'}{r^2}\left[\boldsymbol\mu_e-\hat{\mathbf r}(\hat{\mathbf r}\cdot\boldsymbol\mu_e)\right]d^3r .
\]

The angular average of the bracket is \(\tfrac23\boldsymbol\mu_e\), and \(d^3r\) supplies \(4\pi r^2dr\). Since \(-\int_0^\infty\rho'\,dr=\rho(0)\),

\[
\mathbf B(0)=\tfrac23\mu_0\rho(0)\boldsymbol\mu_e .
\]

The energy \(-\boldsymbol\mu_p\cdot\mathbf B(0)\) contains two minus signs, which cancel:

\[
H=K\,\mathbf S\cdot\mathbf I,\qquad K=\tfrac23\mu_0\rho(0)\,g_e\mu_B\,g_p\mu_N .
\]

From \(\mathbf S\cdot\mathbf I=\tfrac12[F(F+1)-\tfrac32]\), the level \(F=1\) lies at \(K/4\) and \(F=0\) at \(-3K/4\). Hence \(h\nu=K\).

The density is \(\rho(0)=1/(\pi a^3)\), with \(a=a_0(1+m_e/m_p)\) to include the reduced mass. Its value is \(2.1446\times10^{30}\ \mathrm{m^{-3}}\). With \(g_e=2.002319\) and \(g_p=5.585695\),

\[
\nu=1420.5\ \mathrm{MHz},\qquad T_*\equiv\frac{h\nu}{k}=0.0682\ \mathrm K .
\]

This calculation leaves out relativistic corrections, radiative corrections beyond the electron's \(g\) factor, further recoil effects and nuclear structure. It is ample for \(T_*\) and \(C\), but not for a velocity axis: a relative frequency error of \(10^{-4}\) shifts the velocity zero by 30 km/s. The measured rest frequency, 1420.406 MHz, lies 0.08 MHz (17 km/s) below the computed one, and software should take it for that axis.

## 3. The transition moment and the decay rate

Write the electron spin first. The states with zero projection are

\[
|1,0\rangle=\frac{\uparrow\downarrow+\downarrow\uparrow}{\sqrt2},\qquad
|0,0\rangle=\frac{\uparrow\downarrow-\downarrow\uparrow}{\sqrt2}.
\]

Acting on \(|1,0\rangle\), \(S_z\) gives \(+\tfrac12|0,0\rangle\) and \(I_z\) gives \(-\tfrac12|0,0\rangle\). The opposite signs of these results meet the opposite signs of the two moments, so the contributions add:

\[
\langle0,0|\mu_z|1,0\rangle=-M,\qquad M=\tfrac12(g_e\mu_B+g_p\mu_N)=1.00268\,\mu_B .
\]

The state \(F=0\) has no preferred direction, and the three \(F=1\) states transform as a vector. Each upper state therefore has a transition-moment vector \(\mathbf m\) with \(|\mathbf m|^2=M^2\). For a fixed unit vector \(\mathbf b\), the sum of \(|\mathbf b\cdot\mathbf m|^2\) over the three upper states is also \(M^2\).

For emission into a field mode in volume \(V\), half of the zero-point energy \(\tfrac12\hbar\omega\) is magnetic. This fixes the squared one-photon field amplitude at \(\mu_0\hbar\omega/(2V)\). Per polarisation, solid angle and energy there are \(V\omega^2/(8\pi^3\hbar c^3)\) modes. The golden rule gives

\[
\frac{d\Gamma}{d\Omega}=\frac{2\pi}{\hbar}\,\frac{\mu_0\hbar\omega}{2V}\,|\mathbf b\cdot\mathbf m|^2\,\frac{V\omega^2}{8\pi^3\hbar c^3}
=\frac{\mu_0\omega^3}{8\pi^2\hbar c^3}|\mathbf b\cdot\mathbf m|^2 ,
\]

where \(\mathbf b\) is the direction of the magnetic field. The two polarisations have perpendicular \(\mathbf b\), both normal to the photon direction \(\hat{\mathbf k}\), and sum to \(M^2-|\hat{\mathbf k}\cdot\mathbf m|^2\). Integration over directions gives \(4\pi(1-\tfrac13)M^2=8\pi M^2/3\), so

\[
A=\frac{\mu_0\omega^3M^2}{3\pi\hbar c^3}=\frac{16\pi^3\mu_0\nu^3M^2}{3hc^3}=2.885\times10^{-15}\ \mathrm{s^{-1}} . \tag{2}
\]

Since \(A\propto\nu^3\), the measured frequency lowers this to \(2.884\times10^{-15}\ \mathrm{s^{-1}}\); the values of \(C\) and of the cross-section below keep the digits shown. The lifetime \(1/A\) is 11 million years. Inserting (2) into (1) cancels \(3hc^3\) and leaves

\[
C=\frac{2k}{\pi^2\mu_0\nu M^2}. \tag{3}
\]

Two values follow, according to the moment used:

- \(M=\mu_B\) gives \(C=1.822\times10^{18}\ \mathrm{cm^{-2}\,(K\,km/s)^{-1}}\), the familiar 1.82.
- The full \(M\) gives \(C=1.813\times10^{18}\ \mathrm{cm^{-2}\,(K\,km/s)^{-1}}\).

They differ by 0.5 %, because \((M/\mu_B)^2=1.0054\). The electron's anomalous moment and the proton's moment both raise \(M\). The second value is used below.

## 4. Absorption by one atom

Let one photon in volume \(V\) form a beam, with flux \(c/V\). The squared field amplitude is again \(\mu_0\hbar\omega/(2V)\). For a line profile \(\phi_\omega\) normalised over \(\omega\), an atom in \(F=0\) absorbs at the rate

\[
R=\frac{2\pi}{\hbar^2}\,\frac{\mu_0\hbar\omega}{2V}\,M^2\phi_\omega ,
\]

where the sum over the three final states has supplied \(M^2\). The cross-section is \(\sigma_{01}=RV/c\). Integrating over \(\omega\), and then using \(d\nu=d\omega/2\pi\),

\[
\int\sigma_{01}\,d\nu=\frac{\mu_0\omega M^2}{2\hbar c}.
\]

Equation (2) gives \(\mu_0M^2=3\pi\hbar c^3A/\omega^3\). Hence

\[
\int\sigma_{01}\,d\nu=\frac{3\pi c^2A}{2\omega^2}=\frac{3c^2A}{8\pi\nu^2}=1.534\times10^{-13}\ \mathrm{cm^2\,Hz}. \tag{4}
\]

For stimulated emission the same squared matrix elements apply in reverse. An upper atom occupies one of three states, so the sum \(M^2\) is replaced by the average \(M^2/3\), and \(\sigma_{10}=\sigma_{01}/3\). This assumes that the three upper states are equally populated.

## 5. Optical depth with stimulated emission

The spin temperature \(T_s\) is defined by the population ratio

\[
\frac{n_1}{n_0}=3e^{-x},\qquad x=\frac{T_*}{T_s}.
\]

It need not equal the kinetic temperature. With \(n=n_0+n_1\), the lower density is \(n_0=n/(1+3e^{-x})\). Stimulated emission returns photons to the beam, so the net absorption coefficient is

\[
\kappa_\nu=n_0\sigma_{01}-n_1\frac{\sigma_{01}}{3}=n_0\sigma_{01}(1-e^{-x}),
\]

that is, with \(\phi_\nu\) normalised over \(\nu\),

\[
\kappa_\nu=\frac{3c^2A}{8\pi\nu^2}\,n\,\phi_\nu\,\frac{1-e^{-x}}{1+3e^{-x}}. \tag{5}
\]

For small \(x\) the numerator is \(x(1-x/2+\dots)\) and the denominator \(4(1-3x/4+\dots)\). Their ratio is

\[
\frac x4\left(1+\frac x4+\dots\right).
\]

Keeping the leading term and writing \(x=h\nu/(kT_s)\),

\[
\kappa_\nu=\frac{3hc^2A}{32\pi\nu kT_s}\,n\,\phi_\nu . \tag{6}
\]

At \(T_s=100\) K, \(x=6.82\times10^{-4}\). The ratio of gross to net absorption is \(1/(1-e^{-x})=1467\), so omitting stimulated emission would make the optical depth 1467 times too large. It would also remove the factor \(1/T_s\), which comes from the small population imbalance between individual states. The relative error of (6) is about \(x/4=1.7\times10^{-4}\) here, and reaches 1 % near \(T_s=1.7\) K.

Now let \(\phi_v\) be the profile normalised over velocity. From \(\phi_\nu d\nu=\phi_vdv\) we have \(\phi_\nu=(c/\nu)\phi_v\). For uniform \(T_s\), integration of (6) along the path gives

\[
\tau(v)=\frac{3hc^3A}{32\pi k\nu^2}\,\frac{N\phi_v}{T_s}=\frac{N\phi_v}{C\,T_s},
\qquad N=C\,T_s\int\tau\,dv . \tag{7}
\]

This is the same \(C\) as in (1). If \(T_s\) varies along the path, (7) holds for each layer.

## 6. From optical depth to brightness

Radiation along a path \(s\) obeys \(dI_\nu/ds=j_\nu-\kappa_\nu I_\nu\), with \(j_\nu=h\nu A n_1\phi_\nu/(4\pi)\). The ratio of emission to absorption is

\[
\frac{j_\nu}{\kappa_\nu}=\frac{h\nu}{4\pi}\,\frac{8\pi\nu^2}{3c^2}\,\frac{3e^{-x}}{1-e^{-x}}
=\frac{2h\nu^3}{c^2}\,\frac1{e^x-1}.
\]

As a brightness temperature this is

\[
\frac{T_*}{e^x-1}=T_s-\frac{T_*}2+\dots .
\]

A thermal background at \(T_{bg}\) has the same offset \(-T_*/2\), which cancels in the difference. For a background of 2.7 K and \(T_s\ge T_{bg}\) the remainder is below \(2\times10^{-4}\) K. With no background radiation the offset of \(-0.034\) K does not cancel, and \(T_s-T_{bg}\) in (8) to (10) is to be read as \(T_s-T_*/2\). A uniform layer transmits \(T_{bg}e^{-\tau}\) and adds \(T_s(1-e^{-\tau})\). After subtraction of the background, the observed line is

\[
\Delta T(v)=(T_s-T_{bg})(1-e^{-\tau(v)}). \tag{8}
\]

For \(T_s\ne T_{bg}\), (8) says that \(\Delta T/[(T_s-T_{bg})(1-e^{-\tau})]=1\). Multiplying the integrand \(T_s\tau\) of (7) by this factor gives

\[
N=C\int\frac{\tau}{1-e^{-\tau}}\,\frac{T_s}{T_s-T_{bg}}\,\Delta T\,dv . \tag{9}
\]

Both correction factors tend to one when \(\tau\ll1\) and \(T_s\gg T_{bg}\), and (9) becomes (1). Those are the conditions for multiplying a line integral by \(C\). For \(T_s=T_{bg}\) the line vanishes whatever the column, and for \(0<T_s<T_{bg}\) it appears in absorption.

When \(T_s\) is known, the form to implement is

\[
\tau(v)=-\ln\left[1-\frac{\Delta T(v)}{T_s-T_{bg}}\right],\qquad N=C\,T_s\int\tau\,dv . \tag{10}
\]

The bracket must be positive. If noise or a wrong \(T_s\) makes it zero or negative, that channel has no solution in this model and should be flagged.

When \(T_s\) is unknown, \(\tau(v)\) may be measured in absorption against a bright source and \(\Delta T(v)\) beside it. If both sight lines cross the same uniform gas, (8) yields \(T_s=T_{bg}+\Delta T/(1-e^{-\tau})\).

## 7. Size and sign of the error of the thin formula

Call \(N_{thin}=C\int\Delta T\,dv\) the thin estimate. For a uniform layer with a Gaussian profile of dispersion \(\sigma\), \(\tau=\tau_0e^{-v^2/2\sigma^2}\). Expand

\[
1-e^{-\tau}=\sum_{j=0}^\infty\frac{(-1)^j\tau^{j+1}}{(j+1)!},\qquad
\int\tau^{j+1}dv=\tau_0^{j+1}\sigma\sqrt{\frac{2\pi}{j+1}} .
\]

Division by \(\int\tau\,dv=\tau_0\sigma\sqrt{2\pi}\) gives the saturation factor

\[
R(\tau_0)=\sum_{j=0}^\infty\frac{(-\tau_0)^j}{(j+1)!\sqrt{j+1}}
=1-\frac{\tau_0}{2\sqrt2}+\frac{\tau_0^2}{6\sqrt3}-\dots , \tag{11}
\]

and then

\[
\frac{N_{thin}}N=\left(1-\frac{T_{bg}}{T_s}\right)R(\tau_0). \tag{12}
\]

| Peak depth \(\tau_0\) | \(R\) |
|---|---|
| 0.1 | 0.966 |
| 0.5 | 0.845 |
| 1.0 | 0.725 |
| 3.0 | 0.447 |

For layers of different \(T_s\), let \(\tau'\) be the depth measured from the observer into the gas and \(\tau\) the total. With the background behind all the gas,

\[
\Delta T=T_{bg}(e^{-\tau}-1)+\int_0^\tau T_se^{-\tau'}d\tau'
=\int_0^\tau(T_s-T_{bg})e^{-\tau'}d\tau'\le\int_0^\tau T_s\,d\tau' .
\]

The inequality needs \(T_s>0\) and \(T_{bg}\ge0\). Integrating over velocity and multiplying by \(C\) turns the right side into \(N\), by (7) for each layer. Within the approximation (6), the thin estimate is therefore a lower bound on the column. An inverted population, with negative \(T_s\), lies outside this argument. If the gas fills part of the beam, the result is a beam average, and (10) cannot be applied to the diluted \(\Delta T\) without a model of the filling.

## 8. Model clouds

The clouds below have chosen round parameters and a 2.7 K background. Their spectra were obtained by integrating the transfer equation through the gas with an adaptive Runge–Kutta method, using the full populations of (5), at 1201 velocities from \(-60\) to 60 km/s. Line integrals use the trapezoidal rule.

**A cold cloud.** Take \(N=5\times10^{20}\ \mathrm{cm^{-2}}\), \(T_s=100\) K and \(\sigma=2\) km/s. Thermal motion at 100 K accounts for a dispersion of 0.91 km/s; other motions supply the rest. Independent dispersions add in quadrature, here and in the warm cloud below. Equation (7) gives

\[
\int\tau\,dv=\frac{5\times10^{20}}{1.813\times10^{18}\times100}=2.76\ \mathrm{km/s},\qquad
\tau_0=\frac{2.76}{2\sqrt{2\pi}}=0.550 .
\]

The peak brightness is \(97.3\,(1-e^{-0.550})=41.2\) K, and the computed line integral is 223.2 K km/s. The thin estimate is

\[
N_{thin}=1.813\times10^{18}\times223.2=4.05\times10^{20}\ \mathrm{cm^{-2}},
\]

or 0.809 of the true column. By (12) this is a background factor of 0.973 times a saturation factor of 0.832, so saturation causes most of the 19 % deficit. Applying (10) to the computed spectrum returns \(5.0008\times10^{20}\ \mathrm{cm^{-2}}\). The relative excess, \(1.7\times10^{-4}\) before rounding, comes almost entirely from the term \(x/4\) dropped in (6).

**A warm cloud.** Take \(N=10^{20}\ \mathrm{cm^{-2}}\), \(T_s=6000\) K and \(\sigma=8\) km/s, of which 7.0 km/s is thermal at that temperature. Now \(\tau_0=4.6\times10^{-4}\), the peak is 2.75 K and the line integral is 55.1 K km/s. The thin estimate is 0.9994 of the true column. The deficit of \(6\times10^{-4}\) is the sum of \(T_{bg}/T_s=4.5\times10^{-4}\) and \(\tau_0/(2\sqrt2)=1.6\times10^{-4}\).

**Both clouds on one line of sight.** The total is \(6\times10^{20}\ \mathrm{cm^{-2}}\). With the warm cloud in front the thin estimate is \(5.04\times10^{20}\), and with the cold cloud in front \(4.93\times10^{20}\ \mathrm{cm^{-2}}\). Both lie below the total. In the second order the cold gas absorbs part of the warm line:

\[
\Delta T=\Delta T_{cold}+\Delta T_{warm}\,e^{-\tau_{cold}} .
\]

The lost integral is roughly the warm peak times \(\int(1-e^{-\tau_{cold}})dv=223.2/97.3=2.29\) km/s. That is \(2.75\times2.29=6.3\) K km/s, or \(1.1\times10^{19}\ \mathrm{cm^{-2}}\), which accounts for the difference between the two orders. The correction from the thin estimate to the true column therefore depends on the order of the layers as well as on their optical depths and spin temperatures.
